Interlayer Exciton g-Factors in MoSe2/WSe2: Valley Pairing and Registry

## What time reversal fixes

An interlayer exciton in MoSe2/WSe2 has its electron in MoSe2 and its hole in WSe2. At zero magnetic field, time reversal pairs each such exciton with one of equal energy in the opposite valleys. The partner has reversed spins, reversed orbital moments and reversed light helicity. A field B along +z therefore shifts the two by opposite amounts at first order.

The g-factor is defined by

g = [E(σ+) − E(σ−)]/(μ_B B).

Let K be the WSe2 valley of the hole state, and let S_c and S_v be the shifts of the electron and valence edges that form the exciton there, in units of μ_B B. The transition energy is the conduction energy minus the valence energy, so it moves by S_c − S_v, and its partner moves by −(S_c − S_v). If the exciton at K has helicity p = ±1, then

g = 2p(S_c − S_v).  (1)

The factor 2 comes from the pair of valleys. Three questions remain. The spin and orbital moments of the band edges give the size of the shifts, valley pairing gives their relative sign, and local stacking together with the electron spin gives p. The twist angle alone does not fix the sign of g.

## The spin contribution

An electron has charge −e, so its moment is opposite to its angular momentum and its energy in the field is

H_Z = μ_B B(L_z + 2S_z)/ħ,

with the free spin factor rounded to 2. Spin up adds +1 to S, and spin down adds −1.

Choose K so that the WSe2 valence edge there has the metal orbital d₊₂, with angular momentum m = +2. Spin-orbit coupling λL·S with λ > 0 raises spin up above spin down in this orbital, so the upper valence edge at K has spin up. Its shift is S_v = L_v + 1, where L_v is its orbital moment in units of μ_B.

In MoSe2 I take as input that the lower conduction edge has the same spin as the upper valence edge of its own valley. Its shift is L_c + 1 in the valley where that spin is up, and −(L_c + 1) in the reversed valley.

## The lattice contribution to the orbital moment

Describe each layer near its valley by two bands, in the basis (d₀, d₊₂):

H = ħv(k_x σ_x + k_y σ_y) + (Δ/2)σ_z, with ħv = at.

Here a is the lattice constant, t a hopping energy and Δ the gap. Threefold symmetry fixes the sign of the k_y term. Taking d₊₂ to d₀ changes the angular momentum by −2, which is +1 modulo 3, so the coefficient must carry −1: it is k_x − ik_y. The orbital part of H_Z is (eB/2)(x v_y − y v_x). For band n and the other band m, the relation v_x = (i/ħ)[H, x] gives

x_nm = −iħ(v_x)_nm/(E_n − E_m),

and likewise for y. Put Z = (v_x)_nm (v_y)_mn. Because the velocities are Hermitian, (v_y)_nm (v_x)_mn = Z*. The interband part of the field energy is then

W_n = (eB/2) Re[x_nm (v_y)_mn − y_nm (v_x)_mn]
= (eB/2) Re[−iħ(Z − Z*)/(E_n − E_m)]
= eħB Im Z/(E_n − E_m).

The last line uses Z − Z* = 2i Im Z.

Now v_x = vσ_x and v_y = vσ_y. Write the projector on band m as 1 minus the projector on band n. The terms with the projector on n cancel in Z − Z*, which leaves

Z − Z* = v²⟨n|[σ_x, σ_y]|n⟩ = 2iv²⟨σ_z⟩_n.

With cos θ = Δ/√(Δ² + 4a²t²k²), one has ⟨σ_z⟩ = +cos θ in the conduction band and −cos θ in the valence band. The energy difference E_n − E_m is +Δ/cos θ and −Δ/cos θ. The two signs cancel, and both bands have the same moment. Using μ_B = eħ/(2m₀),

W_n/(μ_B B) = D cos²θ, D = 2m₀(at)²/(ħ²Δ).  (2)

Landau levels give the same edge value by another route. Replace ħk by π = p + eA. The conduction-valence element becomes vπ₋, where π± = π_x ± iπ_y and [π₋, π₊] = 2eħB. Thus π₋ lowers the level index. The lowest valence-type oscillator state is annihilated and stays unpaired at −Δ/2, so the lowest conduction level lies at √(Δ²/4 + 2eħBv²). In the reversed valley the element is −vπ₊, and the unpaired level is the conduction one, at +Δ/2. The valley difference at first order is 2eħBv²/Δ = 2Dμ_B B, as (2) requires.

## The atomic contribution

The two-band term leaves out all other bands. The model represents them by the on-site angular momentum: 0 for d₀ and 2 for d₊₂. At the band edges

L_c = D_Mo, L_v = 2 + D_W.

This is an approximation, since it ignores the chalcogen weight in the edge states and does not sum over remote bands explicitly.

Within one layer, D is common to both edges and the equal spins cancel. The σ+ transition at K then has g = 2(D − 2 − D) = −4. In an interlayer exciton the edges come from different layers, so the lattice terms no longer cancel.

## Why the valence orbital is tied to the selenium position

The sign p depends on which of d₊₂ and d₋₂ forms the valence edge at a given K. Place W at the origin, take K = (4π/3a, 0), and put one Se pair at A = (0, −a/√3), with the others following by rotation. The Bloch phases K·r on the three Se columns are 0, 2π/3 and −2π/3 in anticlockwise order. They supply angular momentum +1 about W.

Angular momentum under a threefold rotation is defined modulo 3. A Se p orbital with number m′ couples to d_m only if m = m′ + 1 modulo 3. Hence d₊₂ couples to p₊₁, and d₋₂ to p₀.

Let V_σ and V_π be the p-d hoppings for p along and across the bond, and let the bond direction be (s, 0, c). Write the angular form of a d orbital as r·T·r, with T symmetric, traceless and of unit norm. The hopping to a p orbital along unit vector u is

√(3/2) V_σ (u·n)(n·T·n) + √2 V_π[u·T·n − (u·n)(n·T·n)],

where n is the bond direction. The prefactors follow from setting n along z, where d_3z²−r² must give V_σ and d_xz must give V_π. For a bra d₊₂, the conjugate tensor gives n·T·n = s²/2 and T·n = (s/2)(1, −i, 0). Projecting on p₊₁ = (p_x + ip_y)/√2 yields

M(d₊₂) = (√3/4)s³V_σ + s(1 − s²/2)V_π.

For d₋₂ the z component of T·n vanishes, so

M(d₋₂) = (cs²/2)[√(3/2)V_σ − √2V_π].

V_σ and V_π have opposite signs. The two terms therefore oppose each other in d₊₂ and reinforce each other in d₋₂. The three equal bonds in each of two Se planes give a second-order level shift 2(3M)²/(E_d − E_p), upward because the p level lies below.

With a = 0.33 nm and Se height 0.167 nm, s = 0.75 and c = 0.66. For the rough ratio V_σ/V_π = −2.2, M is 0.13V_π for d₊₂ and −0.77V_π for d₋₂. The shifts are 0.32 and 10.56 in units of V_π²/(E_d − E_p), with d₀ between them at 6.01. The order of the three is the same at ratios −1.5 and −3.0.

Direct metal-metal hopping cannot reverse the choice. Reflection in a plane containing the bond makes its diagonal elements equal for d₊₂ and d₋₂, and their different threefold labels forbid mixing at K. Thus d₊₂ is the less raised state and forms the valence edge at this K.

## What registry contributes: the helicity

Assume that the layers are locally commensurate. In the label R_h^x or H_h^x, R means zero degrees and H means 60 degrees. The site x of MoSe2 (h hollow, X selenium, M metal) lies above the hollow of WSe2.

Relative to W, the Se site is A and the hollow is −A, which equals 2A up to a lattice vector. Let Mo lie at nA. At zero degrees its own Se lies at (n + 1)A. At 60 degrees the layer is reversed, and its hollow lies at (n + 1)A. Both R_h^X and H_h^h put this site over −A:

n + 1 = −1 modulo 3, hence n = 1.

The Bloch phases then add n = 1 to the electron's angular momentum about W. For a conduction orbital with atomic angular momentum m_c, absorption of σ+ light requires a total increase of 1, σ− a decrease of 1, and z-polarized light no change, all modulo 3:

m_c + n − 2 = +1, −1 or 0 for σ+, σ− or z.  (3)

If spin is conserved, m_c = 0, and n = 1 gives −1: σ−.

If the electron has spin down, the transition from the spin-up valence edge needs spin-orbit mixing. The term L₋S₊/2 in L·S turns d₀ spin down into d₋₁ spin up. The light acts on this admixture, so m_c = −1. Then −1 + 1 − 2 = −2, which is +1 modulo 3: σ+.

Matrix elements of explicit Bloch sums, computed for all six registries and both spin cases, agree with (3). The largest forbidden element is 6×10⁻¹⁶ and the smallest allowed one is 0.88, each relative to the sum of the absolute values of its terms. This tests the symmetry assignment and does not predict absolute brightness.

## Putting the signs together

At zero degrees, equivalent valleys coincide. The lowest electron at K has spin up and shift L_c + 1. In R_h^X the exciton conserves spin, so p = −1 and

g_R = −2[(L_c + 1) − (L_v + 1)] = 2(L_v − L_c).  (4)

At 60 degrees, K of WSe2 meets the reversed valley of MoSe2. The lowest electron there has spin down and shift −(L_c + 1). In H_h^h the exciton flips spin, so p = +1 and

g_H = 2[−(L_c + 1) − (L_v + 1)] = −2(L_c + L_v + 2).  (5)

These results assume that the lowest excitons sit in R_h^X and H_h^h, which is an input about the interlayer energy landscape. An exciton in R_h^h has the same band shifts as in R_h^X but emits σ+ from K, so its g has the opposite sign.

## Weighing the terms for rough material parameters

Take a = 0.33 nm for both layers, t = 0.9 eV and Δ = 1.5 eV for MoSe2, and t = 1.2 eV and Δ = 1.6 eV for WSe2. These are rough typical values. With ħ²/m₀ = 0.0762 eV nm²,

D_Mo = 2(0.33 × 0.9)²/(0.0762 × 1.5) = 1.54,
D_W = 2(0.33 × 1.2)²/(0.0762 × 1.6) = 2.57.

Hence L_c = 1.54 and L_v = 4.57. Each term enters g, after the factor 2p, as follows:

Electron lattice: −3.09 at zero degrees; −3.09 at 60 degrees.
Electron spin: −2; −2.
Hole-band lattice: +5.14; −5.14.
Hole-band atomic: +4; −4.
Hole-band spin: +2; −2.
Sum: +6.06; −16.23.

The electron part is −5.09 in both cases. Between the two stackings its valley and the helicity at K both reverse, and the two reversals cancel. The hole part, ±11.14, follows the helicity alone. It outweighs the electron part, so it sets the sign at zero degrees and is reinforced at 60 degrees. The magnitudes differ by 4(L_c + 1) = 10.17, which measures the electron shift alone.

At 10 T, μ_B B = 0.579 meV. The splittings E(σ+) − E(σ−) are −9.40 meV at 60 degrees and +3.51 meV at zero degrees.

## A second line at 60 degrees

The upper MoSe2 spin state in H_h^h gives a spin-conserving exciton. Its electron shift is −L_c + 1 and its helicity is p = −1:

g_up = −2[(−L_c + 1) − (L_v + 1)] = 2(L_c + L_v) = −g_H − 4.  (6)

The model gives +12.23. The relation assumes the same L_c for both conduction spins. With rough spin splittings of 20 meV in the conduction band and 190 meV in the valence band of MoSe2, the gap for the other spin is 1.71 eV. At fixed t this lowers D_Mo and brings g_up to +11.85.

## What binding the exciton changes

A bound exciton samples a range of k. To estimate the effect, I solved a two-band Bethe-Salpeter equation in its effective-mass-like form, with the Dirac dispersions as kinetic energy and the attraction

V(q) = −e² exp(−qd)/[2ε₀ε q(1 + r_s q)].

The layer distance is d = 0.65 nm, the screening length r_s = 2.0 nm and the surrounding dielectric constant ε = 4.5, again rough values. The binding energy is 83 meV on the k mesh used and rises by about 3 meV, to 86 meV, at convergence. The root-mean-square electron-hole separation in the plane is 2.5 nm.

A first estimate at first order in B averages the band shifts with the weight |φ(k)|². The lattice moment falls as D cos²θ. The d₊₂ weight is (1 + cos θ)/2 in the valence band and (1 − cos θ)/2 in the conduction band, so the atomic moments become 1 + cos θ and 1 − cos θ. The averages are

g_H = −15.94, g_R = +5.87.

Solving the equation at 10 T with both signs of the shift reproduces these averages to within 0.001 in g. The averaging lowers the magnitudes by 0.29 and 0.19. It omits the linear coupling of the envelope to the field through the Berry connections, which is also of order k² and has the opposite sign. With that coupling, the lattice moment of each layer at order k² is D[1 − 2(atk)²/Δ² + ⟨rV′⟩/(2Δ)] rather than D[1 − 4(atk)²/Δ²], where V′ is the radial derivative of the attraction in real space. Keeping both bands of each layer in the pair equation, with the field included, gives g_H = −16.21 and g_R = +5.96. Binding thus lowers the magnitudes by only about 0.03 and 0.10, and the plain average overstates the effect. These decimals compare terms within the model and are not its accuracy.

The diamagnetic shift, e²B²⟨r²⟩/(8μ) with μ the reduced mass, is 0.057 meV at 10 T. It is equal for both helicities and drops out of g.

## The model beside real heterobilayers

Measured values are roughly −16 at 60 degrees and +7 at zero degrees. Inserted in (4) and (5), they require

L_c + L_v = 6 and L_v − L_c = 3.5,

so L_c = 1.25 and L_v = 4.75. The model's moments differ from these by about +0.3 and −0.2. The errors partly cancel in the sum and add in the difference, which is why the model does better at 60 degrees. The sensitivity to the rough parameters depends on how they change together. Raising t by 5% in MoSe2 and lowering it by 5% in WSe2 moves the band-edge g from +6.06 to +5.24 at zero degrees, but only from −16.23 to −16.05 at 60 degrees. Raising t by 5% in both layers has the larger effect at 60 degrees: the values become +6.27 and −17.08. Binding moves g_R slightly further from +7, to +5.96, so the closeness of g_H to −16 is not evidence of comparable accuracy in each moment. Remote bands and chalcogen weight are candidates for the remainder, but their effects were not computed. With the same pair of values, (6) gives +12.0 for the upper line if both conduction spins share one L_c. Scaling L_c inversely with the gap, as in the model, gives +11.7.

Real samples have a small twist or lattice mismatch, so the registry varies across the moiré pattern. A change of registry can reverse even the sign of g. Moving the exciton from R_h^X to R_h^h changes the band-edge g from +6.06 to −6.06, and in R_h^M the spin-conserving transition is z-polarized and has no helicity g-factor. The formulas need an exciton confined to one registry. They also fail if interlayer hybridization mixes the edge states strongly, or if strain breaks the threefold symmetry and lets electron-hole exchange couple the two helicities by an energy comparable to the Zeeman splitting. None of these effects was calculated here.

At 4 K the thermal energy is 0.345 meV. In full thermal equilibrium at 10 T, the upper Zeeman branch would have a relative weight of about 10⁻¹² at 60 degrees and 4×10⁻⁵ at zero degrees. The corresponding factor for the upper conduction-spin state at zero field, 20 meV higher, is 6×10⁻²⁶. In an undoped sample at low exciton density, noticeable emission from these states at 10 T and 4 K would therefore point to incomplete relaxation. This does not carry over to low fields: at 1 T and 4 K the upper Zeeman branch has an equilibrium weight, relative to the lower branch, of 0.065 at 60 degrees and 0.36 at zero degrees. The populations do not change the g-factors, which follow from the energies. The numerical output lists the values for all six registries.

Numbers as computed

```
lattice constant 0.33 nm, Se height 0.167 nm
MoSe2: hopping 0.90 eV, gap 1.50 eV
WSe2: hopping 1.20 eV, gap 1.60 eV
field 10.0 T, temperature 4.0 K
lattice moment MoSe2 1.543, WSe2 2.572 muB
Dirac band mass MoSe2 0.648, WSe2 0.389 m0
Lc (MoSe2) 1.543, Lv (WSe2) 4.572 muB
Se-induced level shifts at K, unit Vpdpi^2/(Ed-Ep), ratio -2.2:
  d+2 0.32, d0 6.01, d-2 10.56
polarization at WSe2 K and g (no g for z):
  R_h^h: conserving sigma+ -6.06; flip z
  R_h^X: conserving sigma- +6.06; flip sigma+ -10.06
  R_h^M: conserving z; flip sigma- +10.06
  H_h^h: conserving sigma- +12.23; flip sigma+ -16.23
  H_h^X: conserving sigma+ -12.23; flip z
  H_h^M: conserving z; flip sigma- +16.23
largest forbidden element 6e-16, smallest allowed 0.88 (relative)
g of one layer alone: MoSe2 -4.00, WSe2 -4.00
band-edge g: 60 degrees -16.23, zero degrees +6.06
splitting at 10 T: -9.40 meV and +3.51 meV
rough pair -16, +7 demands Lc 1.25, Lv 4.75 muB
same pair, upper 60-degree line: g +12.00
MoSe2 spin splittings: conduction 20 meV, valence 190 meV
upper 60-degree line, model: +12.23; with spin-dependent gap +11.85
exciton: dielectric constant 4.5, layer distance 0.65 nm, screening length 2.0 nm
binding energy 83 meV, rms radius 2.5 nm
k-averaged g: 60 degrees -15.94, zero degrees +5.87
diamagnetic shift (equal for both helicities) 0.057 meV
thermal energy 0.345 meV
Boltzmann factor of upper spin state (zero field) 6e-26
Boltzmann factor of upper Zeeman branch: 60 degrees 1e-12, zero degrees 4e-05
```
